# Negative-energy states in the electric and magnetic response of hydrogenic ions: test program

```python
"""
Result under test: for the 1s state of a Dirac hydrogenic ion (point, fixed
nucleus) the negative-energy states contribute to the static polarizability
    alpha_minus = -(za^4/4) * (1 - 11/6 za^2 + ...)   in a0^3/Z^4,
that is -za^4/18 of the nonrelativistic 9/2, while they supply the whole
leading diamagnetic response -<x^2+y^2>/4 = -1/2 (units e^2 a0^2/(m Z^2))
for a gauge origin at the nucleus. The split of the magnetic response into
positive- and negative-energy parts depends on that origin; the total does not.

Symbols: za = Z*alpha; C = 1/za is the speed of light when lengths are in
a0/Z and energies in Z^2 hartree; kappa = Dirac angular quantum number;
g, f = upper and lower radial functions of the spinor (g Omega_kappa,
i f Omega_-kappa)/r; energies are counted from +m c^2.
"""
import numpy as np
from math import factorial, log2, pi, sqrt
from scipy import constants
from scipy.linalg import eigh, null_space
from scipy.special import (eval_genlaguerre, gamma, gammaln, lpmv,
                           roots_genlaguerre)

FINE = constants.fine_structure
U, WU = np.polynomial.legendre.leggauss(24)      # cos(theta) grid
SIN = np.sqrt(1 - U**2)
ONE = np.eye(2)
SIGMA_Y = np.array([[0, -1j], [1j, 0]])
SIGMA_Z = np.diag([1.0, -1.0])

# kind: (angular 2x2 operator on the grid, is odd, power of r, channels)
OPERATORS = {
    "z": (ONE[:, :, None] * U, False, 1, (1, -2)),
    "alpha_z": (SIGMA_Z[:, :, None] * np.ones_like(U), True, 0, (1, -2)),
    "r_cross_alpha": (SIGMA_Y[:, :, None] * SIN, True, 1, (-1, 2)),
}


def spherical_spinor(kappa):
    """Omega_{kappa, m=1/2} at azimuth zero, rows = spin up, spin down."""
    l = kappa if kappa > 0 else -kappa - 1
    y0 = sqrt((2*l + 1) / (4*pi)) * lpmv(0, l, U)
    y1 = np.zeros_like(U)
    if l > 0:
        norm = (2*l + 1) / (4*pi) * factorial(l - 1) / factorial(l + 1)
        y1 = sqrt(norm) * lpmv(1, l, U)
    big, small = sqrt((l + 1) / (2*l + 1)), sqrt(l / (2*l + 1))
    return np.array([big*y0, small*y1] if kappa < 0 else [-small*y0, big*y1])


def angular_element(kappa_left, operator, kappa_right):
    left, right = spherical_spinor(kappa_left), spherical_spinor(kappa_right)
    return 2*pi * np.einsum("ai,abi,bi,i->", left, operator, right, WU)


def polynomials(size, g, x):
    """Orthonormal radial basis x^g exp(-x/2) p_k(x), x = 2r: p and dp/dx."""
    k = np.arange(size)[:, None]
    norm = np.exp(0.5 * (np.log(2.0) + gammaln(k + 1) - gammaln(k + 2*g + 1)))
    p = norm * eval_genlaguerre(k, 2*g, x)
    dp = -norm * eval_genlaguerre(np.maximum(k - 1, 0), 2*g + 1, x) * (k > 0)
    return p, dp


def dirac_spectrum(za, kappa, size):
    """Eigenvalues and vectors (upper then lower coefficients)."""
    c, g = 1/za, sqrt(kappa**2 - za**2)
    x, w = roots_genlaguerre(size + 4, 2*g - 1)
    p, dp = polynomials(size, g, x)
    inverse_r = (p*w) @ p.T
    derivative = 0.5 * (p*w) @ ((2*g - x)*p + 2*x*dp).T
    lower_upper = c * (derivative + kappa*inverse_r)
    h = np.block([[-inverse_r, lower_upper.T],
                  [lower_upper, -inverse_r - 2*c**2*np.eye(size)]])
    if kappa < 0:
        return eigh(h)
    # for kappa > 0 impose the exact ratio g/f at the nucleus, which
    # removes the well-known spurious root
    origin = polynomials(size, g, np.array([0.0]))[0][:, 0]
    row = np.concatenate([(g + kappa)*origin, -za*origin])[None, :]
    q = null_space(row / np.linalg.norm(row))
    energy, vector = eigh(q.T @ h @ q)
    return energy, q @ vector


def transitions(za, kind, size=30):
    """Gaps E_n-E_0, squared matrix elements from 1s, and kappa of each n."""
    operator, odd, power, channels = OPERATORS[kind]
    g0 = sqrt(1 - za**2)
    e0 = -1/(1 + g0)
    ratio = -za/(1 + g0)                       # f/g of the ground state
    upper0 = sqrt(2 / (gamma(2*g0 + 1) * (1 + ratio**2)))
    lower0 = ratio*upper0
    gaps, strengths, labels = [], [], []
    for kappa in channels:
        energy, vector = dirac_spectrum(za, kappa, size)
        g = sqrt(kappa**2 - za**2)
        x, w = roots_genlaguerre(size + 4, g0 + g + power)
        radial = polynomials(size, g, x)[0] @ w * 0.5 / 2**power
        if odd:
            up = 1j*angular_element(kappa, operator, 1)*lower0
            low = -1j*angular_element(-kappa, operator, -1)*upper0
        else:
            up = angular_element(kappa, operator, -1)*upper0
            low = angular_element(-kappa, operator, 1)*lower0
        amplitude = np.concatenate([up*radial, low*radial]) @ vector
        gap = energy - e0
        keep = np.abs(gap) > 0.1               # drops only 1s itself
        assert np.sum(~keep) == (1 if kappa == -1 else 0)
        gaps.append(gap[keep])
        strengths.append(np.abs(amplitude[keep])**2)
        labels.append(np.full(keep.sum(), kappa))
    return tuple(np.concatenate(a) for a in (gaps, strengths, labels))


def response(za, kind, size=30):
    """Positive- and negative-energy parts of 2 sum |<n|V|0>|^2/(E_n-E_0)."""
    gap, strength, _ = transitions(za, kind, size)
    if kind == "r_cross_alpha":
        strength = strength * (0.5/za)**2      # V = (C/2)(r x alpha)_z
    terms = 2*strength/gap
    negative = gap < -1/za**2
    return terms[~negative].sum(), terms[negative].sum()


# --- the spectrum against the closed Dirac energies
for za in (FINE, 50*FINE):
    for kappa, n in ((-1, 1), (1, 2), (-2, 2), (2, 3)):
        levels = dirac_spectrum(za, kappa, 30)[0]
        found = levels[levels > -1/za**2][0]
        y = za/(n - abs(kappa) + sqrt(kappa**2 - za**2))
        root = sqrt(1 + y*y)
        exact = -(y/za)**2/(root*(1 + root))
        assert abs(found - exact) < 1e-6, (za, kappa, found, exact)

# --- sums over negative-energy states at Z = 1
za = FINE
gap, z2, label = transitions(za, "z")
neg = gap < -1/za**2
norm_z = z2[neg].sum()/za**2
assert abs(norm_z - 0.25) < 1e-3
sum_pos, sum_neg = (gap*z2)[~neg].sum(), (gap*z2)[neg].sum()
assert abs(sum_pos - 0.5) < 1e-3 and abs(sum_pos + sum_neg) < 1e-3
length_form = (2*z2/gap)[neg].sum()
share_p32 = (2*z2/gap)[neg & (label == -2)].sum()/length_form
assert abs(share_p32) < 1e-4
gap_v, a2, _ = transitions(za, "alpha_z")
neg_v = gap_v < -1/za**2
norm_alpha = a2[neg_v].sum()
assert abs(a2.sum() - 1) < 1e-3 and abs(norm_alpha - 1) < 1e-3
velocity_form = (2*a2/(za**2*gap_v**3))[neg_v].sum()
assert abs(velocity_form/length_form - 1) < 1e-3
gap_m, m2, _ = transitions(za, "r_cross_alpha")
norm_m = m2[gap_m < -1/za**2].sum()
assert abs(norm_m - 2) < 1e-2                  # <x^2+y^2> = 2 for 1s

# --- leading and next coefficient of the negative-energy part
coefficient = length_form/za**4
next_coefficient = (1 - coefficient/(-0.25))/za**2
assert abs(coefficient + 0.25) < 1e-3
assert abs(next_coefficient/(11/6) - 1) < 0.05

# --- powers of za from two small couplings
low_e, high_e = response(0.02, "z"), response(0.04, "z")
low_m, high_m = (response(0.02, "r_cross_alpha"),
                 response(0.04, "r_cross_alpha"))
power_neg = log2(high_e[1]/low_e[1])
power_total = log2((sum(high_e) - 4.5)/(sum(low_e) - 4.5))
power_mag_pos = log2(high_m[0]/low_m[0])
power_mag_neg = log2(high_m[1]/low_m[1])
assert abs(power_neg - 4) < 0.02
assert abs(power_total - 2) < 0.02
assert abs(power_mag_pos - 4) < 0.1
assert abs(power_mag_neg) < 0.02

print(f"fine-structure constant = {FINE:.9f} (dimensionless)")
print("Z = 1, sums over negative-energy states:")
print(f"  sum |<n|z|0>|^2 / alpha^2 = {norm_z:.6f} a0^2")
print(f"  sum |<n|alpha_z|0>|^2 = {norm_alpha:.6f} (dimensionless)")
print(f"  sum |<n|(r x alpha)_z|0>|^2 = {norm_m:.6f} a0^2")
print(f"  alpha_minus / alpha^4 = {coefficient:.6f} a0^3")
print(f"  velocity form / alpha^4 = {velocity_form/za**4:.6f} a0^3")
print(f"  next coefficient (third decimal not converged) = {next_coefficient:.4f}, "
      f"derived 11/6 = {11/6:.4f} (dimensionless)")
print(f"  share of p3/2 states in alpha_minus (order of magnitude only) = {share_p32:.2e}")
print("Z = 1, sum of (E_n-E_0)|<n|z|0>|^2:")
print(f"  positive = {sum_pos:.6f}, negative = {sum_neg:.6f} hartree a0^2")
print("Powers of Z*alpha between 0.02 and 0.04 (dimensionless):")
print(f"  negative-energy polarizability: {power_neg:.4f}")
print(f"  total relativistic shift of polarizability: {power_total:.4f}")
print(f"  negative-energy magnetizability: {power_mag_neg:.4f}")
print(f"  positive-energy magnetizability: {power_mag_pos:.4f}")

# --- worked example
for charge in (1, 10, 30, 50):
    za = charge*FINE
    e_pos, e_neg = response(za, "z")
    m_pos, m_neg = response(za, "r_cross_alpha")
    for kind, reference in (("z", (e_pos, e_neg)),
                            ("r_cross_alpha", (m_pos, m_neg))):
        smaller = response(za, kind, 24)
        assert abs(sum(smaller)/sum(reference) - 1) < 1e-3
        assert abs(smaller[1]/reference[1] - 1) < 1e-3
    total = e_pos + e_neg
    print(f"Z = {charge}, Z*alpha = {za:.6f}")
    print(f"  total polarizability = {total/charge**4:.6e} a0^3")
    print(f"  relative shift from 9/2 law = {total/4.5 - 1:.4e}")
    print(f"  negative-energy part = {e_neg/charge**4:.4e} a0^3")
    print(f"  part / (9/2 law) = {e_neg/4.5:.4e}, "
          f"estimate = {-za**4/18:.4e}")
    print(f"  magnetizability, negative-energy = {m_neg/charge**2:.5e} a.u.")
    print(f"  magnetizability, positive-energy = {m_pos/charge**2:.3e} a.u.")
    if charge == 1:
        unit_e = constants.value("atomic unit of electric polarizability")
        unit_m = constants.value("atomic unit of magnetizability")
        print(f"  total polarizability in SI = {total*unit_e:.5e} C^2 m^2/J")
        print(f"  negative-energy part in SI = {e_neg*unit_e:.4e} C^2 m^2/J")
        print(f"  negative-energy magnetizability = {m_neg*unit_m:.4e} J/T^2")

print("success")
```

Output:

```
fine-structure constant = 0.007297353 (dimensionless)
Z = 1, sums over negative-energy states:
  sum |<n|z|0>|^2 / alpha^2 = 0.249982 a0^2
  sum |<n|alpha_z|0>|^2 = 0.999982 (dimensionless)
  sum |<n|(r x alpha)_z|0>|^2 = 1.999885 a0^2
  alpha_minus / alpha^4 = -0.249976 a0^3
  velocity form / alpha^4 = -0.249976 a0^3
  next coefficient (third decimal not converged) = 1.8323, derived 11/6 = 1.8333 (dimensionless)
  share of p3/2 states in alpha_minus (order of magnitude only) = 7.15e-10
Z = 1, sum of (E_n-E_0)|<n|z|0>|^2:
  positive = 0.499978, negative = -0.499978 hartree a0^2
Powers of Z*alpha between 0.02 and 0.04 (dimensionless):
  negative-energy polarizability: 3.9969
  total relativistic shift of polarizability: 1.9998
  negative-energy magnetizability: -0.0023
  positive-energy magnetizability: 3.9929
Z = 1, Z*alpha = 0.007297
  total polarizability = 4.499751e+00 a0^3
  relative shift from 9/2 law = -5.5223e-05
  negative-energy part = -7.0886e-10 a0^3
  part / (9/2 law) = -1.5752e-10, estimate = -1.5754e-10
  magnetizability, negative-energy = -4.99965e-01 a.u.
  magnetizability, positive-energy = 8.227e-10 a.u.
  total polarizability in SI = 7.41909e-41 C^2 m^2/J
  negative-energy part in SI = -1.1687e-50 C^2 m^2/J
  negative-energy magnetizability = -3.9452e-29 J/T^2
Z = 10, Z*alpha = 0.072974
  total polarizability = 4.475164e-04 a0^3
  relative shift from 9/2 law = -5.5190e-03
  negative-energy part = -7.0216e-10 a0^3
  part / (9/2 law) = -1.5604e-06, estimate = -1.5754e-06
  magnetizability, negative-energy = -4.96461e-03 a.u.
  magnetizability, positive-energy = 8.065e-08 a.u.
Z = 30, Z*alpha = 0.218921
  total polarizability = 5.280941e-06 a0^3
  relative shift from 9/2 law = -4.9431e-02
  negative-energy part = -6.5491e-10 a0^3
  part / (9/2 law) = -1.1788e-04, estimate = -1.2761e-04
  magnetizability, negative-energy = -5.20952e-04 a.u.
  magnetizability, positive-energy = 6.523e-07 a.u.
Z = 50, Z*alpha = 0.364868
  total polarizability = 6.221086e-07 a0^3
  relative shift from 9/2 law = -1.3596e-01
  negative-energy part = -5.8029e-10 a0^3
  part / (9/2 law) = -8.0595e-04, estimate = -9.8462e-04
  magnetizability, negative-energy = -1.66759e-04 a.u.
  magnetizability, positive-energy = 1.570e-06 a.u.
success
```
